**Exciton accumulation in a uniformly bent nanowire**

The program tests the statement that a bound exciton in a bent wire whose gap falls under tension feels $U=-Fx$, where $x$ points to the stretched side and $F$ is the size of the gap slope times the curvature. With $f=FR/k_BT$, $L^2=D\tau$ and $s=R/L$, the mean position is $R\,I_2(f)/I_1(f)$ in equilibrium and $(F/k_BT)L^2I_2(s)/I_1'(s)$ for a weak force. It asserts the bending strain and force balance symbolically, and the summed force by propagating an interacting electron–hole pair. A polynomial solution on the disc is asserted to agree with both formulas, and to give a positive displacement at all the lifetimes and forces tried. Further assertions cover the polarization energy, thermal ionization, wall depletion and the kinked gap of a cubic crystal. For the model wire at 80 K the output shows a steady displacement of 46 nm, against 56 nm in equilibrium, with 85% of the excitons in the stretched half. It also shows that surface recombination can lower the displacement markedly, and that most pairs are ionized at 300 K at the chosen density.

## Program and output

```python
# RESULT UNDER TEST: in a uniformly bent wire whose gap falls under tension,
# a bound exciton has the transverse potential U = -F x (x > 0: stretched side),
# F = |gap slope| * curvature, and mobile excitons created evenly over the
# cross-section have mean x > 0.
# Equilibrium: <x> = R I2(f)/I1(f), f = F R/kT.
# Weak force:  <x> = (F/kT) L^2 I2(s)/I1'(s), L^2 = D*lifetime, s = R/L.
# Working units: nm, meV, ps. Disc problems use R = 1.
import numpy as np
import sympy as sp
from math import factorial
from numpy.polynomial import chebyshev as C
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.special import iv, ivp


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- elasticity of pure bending, hexagonal axis along the wire ----------
x, y, z, k = sp.symbols("x y z kappa", real=True)
C11, C12, C13, C33, C44, e15, e31, e33 = sp.symbols(
    "C11 C12 C13 C33 C44 e15 e31 e33", positive=True)
pois = C13 / (C11 + C12)
disp = [-k * (z**2 + pois * (x**2 - y**2)) / 2, -pois * k * x * y, k * x * z]
q = [x, y, z]
eps = sp.Matrix(3, 3, lambda i, j: (sp.diff(disp[i], q[j])
                                    + sp.diff(disp[j], q[i])) / 2)
sig = sp.zeros(3, 3)
sig[0, 0] = C11 * eps[0, 0] + C12 * eps[1, 1] + C13 * eps[2, 2]
sig[1, 1] = C12 * eps[0, 0] + C11 * eps[1, 1] + C13 * eps[2, 2]
sig[2, 2] = C13 * (eps[0, 0] + eps[1, 1]) + C33 * eps[2, 2]
sig[0, 1] = sig[1, 0] = (C11 - C12) * eps[0, 1]
sig[0, 2] = sig[2, 0] = 2 * C44 * eps[0, 2]
sig[1, 2] = sig[2, 1] = 2 * C44 * eps[1, 2]
assert sp.simplify(eps[2, 2] - k * x) == 0
assert sp.simplify(eps[0, 0] + pois * k * x) == 0
assert sp.simplify(eps[1, 1] + pois * k * x) == 0
for i in range(3):
    assert sp.simplify(sum(sp.diff(sig[i, j], q[j]) for j in range(3))) == 0
    for j in range(2):  # side-surface normals have only x and y components
        assert sp.simplify(sig[i, j]) == 0
pol = [2 * e15 * eps[0, 2], 2 * e15 * eps[1, 2],
       e31 * (eps[0, 0] + eps[1, 1]) + e33 * eps[2, 2]]
assert sp.simplify(sum(sp.diff(pol[i], q[i]) for i in range(3))) == 0

# ---------- interacting pair: centre of mass follows the summed force ----------
# hbar = 1; electron mass 1, hole mass 2; the hole alone is pushed to x < 0
N, box, dt, steps = 144, 50.0, 0.04, 200
force_e, force_h = 0.06, -0.02
grid = (np.arange(N) - N / 2) * box / N
wave = 2 * np.pi * np.fft.fftfreq(N, box / N)
xe, xh = np.meshgrid(grid, grid, indexing="ij")
ke, kh = np.meshgrid(wave, wave, indexing="ij")
pot = -1 / np.sqrt((xe - xh)**2 + 1) - force_e * xe - force_h * xh
half_pot = np.exp(-0.5j * dt * pot)
kin = np.exp(-1j * dt * (ke**2 / 2 + kh**2 / 4))
psi = np.exp(-(xe - xh)**2 / 4 - xe**2 / 12).astype(complex)


def pair_means(state):
    prob = np.abs(state)**2
    prob /= prob.sum()
    return (prob * xe).sum(), (prob * xh).sum()


start_e, start_h = pair_means(psi)
for _ in range(steps):
    psi = half_pot * np.fft.ifft2(kin * np.fft.fft2(half_pot * psi))
end_e, end_h = pair_means(psi)
cm_shift = (end_e - start_e + 2 * (end_h - start_h)) / 3
cm_law = 0.5 * (force_e + force_h) / 3 * (dt * steps)**2
assert abs(cm_shift - cm_law) < 5e-3 * cm_law
assert end_h - start_h > 0  # the bound hole is carried along

# ---------- second-order polarization energy of a hydrogenic pair ----------


def radial(n):
    return factorial(n) / 2**(n + 1)  # integral of r^n exp(-2r)


powers = [2, 3, 4, 5]
ham = np.zeros((4, 4))
vec = np.zeros(4)
for i, p in enumerate(powers):
    vec[i] = 2 * radial(p + 2) / np.sqrt(3)
    for j, s_ in enumerate(powers):
        slope2 = (p * s_ * radial(p + s_ - 2) - (p + s_) * radial(p + s_ - 1)
                  + radial(p + s_))
        ham[i, j] = (0.5 * slope2 + radial(p + s_ - 2) - radial(p + s_ - 1)
                     + 0.5 * radial(p + s_))
stark_coeff = vec @ np.linalg.solve(ham, vec)
assert abs(stark_coeff - 9 / 4) < 1e-8

# ---------- transport on the unit disc, polynomial Galerkin method ----------
DEG = 16
pairs = [(i, j) for j in range(0, DEG + 1, 2) for i in range(DEG + 1 - j)]
ix, jy = np.array(pairs).T


def raw_basis(px, py):
    unit_rows = np.eye(DEG + 1)
    tx, ty = C.chebvander(px, DEG), C.chebvander(py, DEG)
    dx = np.stack([C.chebval(px, C.chebder(r)) for r in unit_rows], axis=-1)
    dy = np.stack([C.chebval(py, C.chebder(r)) for r in unit_rows], axis=-1)
    return tx[:, ix] * ty[:, jy], dx[:, ix] * ty[:, jy], tx[:, ix] * dy[:, jy]


gr, wr = np.polynomial.legendre.leggauss(36)
rad, wr = (gr + 1) / 2, wr / 2
ga, wa = np.polynomial.legendre.leggauss(26)
ang = np.concatenate([(ga + 1) * np.pi / 4, (ga + 3) * np.pi / 4])
wang = np.concatenate([wa, wa]) / 4
rr, aa = np.meshgrid(rad, ang, indexing="ij")
px, py = (rr * np.cos(aa)).ravel(), (rr * np.sin(aa)).ravel()
w = (np.outer(wr * rad, wang)).ravel()
w /= w.sum()  # weights of an average over the cross-section
val, gx, gy = raw_basis(px, py)
upper = np.linalg.qr(np.sqrt(w)[:, None] * val, mode="r")
inv_up = np.linalg.inv(upper)
val, gx, gy = val @ inv_up, gx @ inv_up, gy @ inv_up
rim = raw_basis(np.cos(ang), np.sin(ang))[0] @ inv_up
edges = raw_basis(np.array([1.0, -1.0]), np.zeros(2))[0] @ inv_up
stiff = gx.T @ (w[:, None] * gx) + gy.T @ (w[:, None] * gy)
drift = gx.T @ (w[:, None] * val)
rim_mat = 2 * rim.T @ (wang[:, None] * rim)  # perimeter/area = 2 for R = 1


def steady(f, s, source=None, surface=0.0):
    """Coefficients of the steady density; surface = S R / D."""
    src = np.ones_like(px) if source is None else source
    mat = stiff - f * drift + s**2 * np.eye(len(ix)) + surface * rim_mat
    return np.linalg.solve(mat, s**2 * (val.T @ (w * src)))


def mean_x(density):
    return (w * density * px).sum() / (w * density).sum()


def right_share(density):
    return (w * density)[px > 0].sum() / (w * density).sum()


def excess_log(density):
    p = density / (w * density).sum()
    assert p.min() > 0
    return (w * p * np.log(p)).sum()


for f in (0.5, 3.0):  # long-lived limit against the Bessel formula
    assert abs(mean_x(val @ steady(f, 1e-3)) - iv(2, f) / iv(1, f)) < 1e-5
for s in (0.3, 1.0, 3.0):  # weak force, any lifetime
    law = 0.01 * iv(2, s) / (s**2 * ivp(1, s))
    assert abs(mean_x(val @ steady(0.01, s)) / law - 1) < 1e-3
for f in (0.3, 3.0):  # direction and entropy bound for any lifetime
    for s in (0.3, 1.0, 3.0, 8.0):
        dens = val @ steady(f, s)
        assert f * mean_x(dens) > excess_log(dens) > 0
free_energy = [0.0]
for t in (0.02, 0.1, 0.3, 1.0):  # excitons born together, f = 3
    dens = val @ (expm(-t * (stiff - 3.0 * drift)) @ (val.T @ w))
    free_energy.append(excess_log(dens) - 3.0 * mean_x(dens))
assert np.all(np.diff(free_energy) < 0)

# ---------- worked example: round model parameters ----------
meV = 1e-3 * const.e
kB = const.k / meV
h2m = const.hbar**2 / const.m_e / meV * 1e18  # hbar^2/m0 in meV nm^2
radius, strain, nu = 100.0, 0.01, 0.3
temp, diff_cm, life = 80.0, 1.0, 100.0
m_e, m_h, diel, gap = 0.3, 0.6, 7.0, 3400.0
cond_par, cond_perp = -4500.0, -2500.0
vale_par, vale_perp = -1000.0, 0.0
dens_cm = 1e16
diff = diff_cm * 1e14 / 1e12
curv = strain / radius
cond = cond_par - 2 * nu * cond_perp
vale = vale_par - 2 * nu * vale_perp
F_e, F_h = -cond * curv, vale * curv
F = F_e + F_h
kT = kB * temp
f = F * radius / kT
L = np.sqrt(diff * life)
s = radius / L
coef = steady(f, s)
dens = val @ coef
edge = edges @ coef
mx = mean_x(dens)
boltz = np.exp(f * px)
assert 0 < mx < iv(2, f) / iv(1, f)

print("Model inputs (rough regime of a bent ZnO wire)")
show("radius R", radius, "nm")
show("surface strain", 100 * strain, "%")
show("Poisson ratio", nu)
show("conduction slopes, axial", cond_par / 1000, "eV")
show("conduction slopes, transverse", cond_perp / 1000, "eV")
show("valence slopes, axial", vale_par / 1000, "eV")
show("valence slopes, transverse", vale_perp / 1000, "eV")
show("temperature", temp, "K")
show("diffusion constant", diff_cm, "cm2/s")
show("lifetime", life, "ps")
show("electron mass", m_e, "m0")
show("hole mass", m_h, "m0")
show("dielectric constant", diel)
show("unstrained gap", gap / 1000, "eV")
show("mean pair density", dens_cm, "cm^-3")
print("Results")
show("bend radius 1/curvature", 1e-3 / curv, "um")
show("net conduction slope", cond / 1000, "eV")
show("net valence slope", vale / 1000, "eV")
show("net gap slope", (cond - vale) / 1000, "eV")
show("electron force", F_e, "meV/nm")
show("hole force", F_h, "meV/nm")
show("exciton force F", F, "meV/nm")
show("gap shift at stretched surface", -F * radius, "meV")
show("kT", kT, "meV")
show("f = F R/kT", f)
show("surface strain giving f = 1", 100 * kT / (vale - cond), "%")
show("diffusion length L", L, "nm")
show("drift length F L^2/kT", F * L**2 / kT, "nm")
show("equilibrium <x>", radius * iv(2, f) / iv(1, f), "nm")
show("steady-state <x>", radius * mx, "nm")
show("equilibrium share in stretched half", 100 * right_share(boltz), "%")
show("steady share in stretched half", 100 * right_share(dens), "%")
show("steady edge density ratio", edge[0] / edge[1])
show("equilibrium edge density ratio", np.exp(2 * f))
show("mean local gap shift, steady", -F * radius * mx, "meV")

# ---------- sizes of neglected effects ----------
print("Neglected effects")
f300 = F * radius / (kB * 300)
show("300 K, same D and lifetime: f", f300)
show("300 K steady <x>", radius * mean_x(val @ steady(f300, s)), "nm")
show("300 K weak-force <x>",
     radius * f300 * iv(2, s) / (s**2 * ivp(1, s)), "nm")
mass, red = m_e + m_h, m_e * m_h / (m_e + m_h)
ryd = const.value("Rydberg constant times hc in eV") * 1000 * red / diel**2
bohr = const.value("Bohr radius") * 1e9 * diel / red


def thermal_length(m, temperature):
    return np.sqrt(2 * np.pi * h2m / (m * kB * temperature))


def ionized(temperature):
    """Ideal-gas ionized share, tested by minimizing the free energy."""
    n, t = dens_cm * 1e-21, kB * temperature
    ratio = np.exp(-ryd / t) / thermal_length(red, temperature)**3 / n
    share = 2 * ratio / (ratio + np.sqrt(ratio**2 + 4 * ratio))
    le, lh, lx = (thermal_length(m, temperature) for m in (m_e, m_h, mass))

    def free(a):
        return (a * (np.log(a * n * le**3 / 2) - 1)
                + a * (np.log(a * n * lh**3 / 2) - 1)
                + (1 - a) * (np.log((1 - a) * n * lx**3 / 4) - 1 - ryd / t))
    best = minimize_scalar(free, bounds=(1e-6, 1 - 1e-6), method="bounded",
                           options={"xatol": 1e-10}).x
    assert abs(best - share) < 1e-5
    return share


show("exciton binding energy", ryd, "meV")
show("exciton Bohr radius", bohr, "nm")
show("ionized share at 80 K", 100 * ionized(temp), "%")
show("ionized share at 300 K", 100 * ionized(300.0), "%")
for vel in (1e4, 1e5):  # surface recombination velocity in cm/s
    lossy = val @ steady(f, s, surface=vel * 1e-5 * radius / diff)
    assert mean_x(lossy) > 0
    show(f"surface loss {vel:.0e} cm/s: <x>", radius * mean_x(lossy), "nm")
    show("  remaining population", 100 * (w * lossy).sum(), "%")
depth = 100.0  # absorption length in nm, light enters on the compressed side
light = np.exp(-(px + np.sqrt(1 - py**2)) * radius / depth)
show("one-sided light (100 nm depth): <x> at birth",
     radius * mean_x(light), "nm")
show("  steady <x>", radius * mean_x(val @ steady(f, s, source=light)), "nm")
split, rel_slope = 40.0, 2000.0
for sign, word in ((1, "nearer"), (-1, "farther")):
    second = np.exp(-(split - sign * rel_slope * strain * px) / kT)
    show(f"2nd valence band (40 meV, 2 eV) {word}: eq. <x>",
         radius * mean_x(boltz * (1 + second)), "nm")
f_rel = (F_e * m_h - F_h * m_e) / mass
show("polarization energy", -stark_coeff * (f_rel * bohr)**2 / (2 * ryd), "meV")
show("binding-gradient/force, if binding ~ gap", 100 * ryd / gap, "%")
lam = thermal_length(mass, temp)
levels = np.arange(1, 400)
assert abs(np.exp(-np.pi * levels**2 / (4 * 20.0**2)).sum()
           - (20.0 - 2 * 0.25)) < 1e-9  # box of 20 thermal lengths
show("quantum depletion width at wall", lam / 4, "nm")
peak = dens_cm * 1e-21 * edge[0] / (w * dens).sum()
show("Bose degeneracy n lambda^3/4 at edge", peak * lam**3 / 4)

# ---------- degenerate cubic band edge: kink at the neutral plane ----------
m = np.array([1.5, 0.5, -0.5, -1.5])
plus = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1)
Jx, Jy, Jz = (plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)
a_gap, b_def = -8.0, -2.0  # eV, round model values
cubic = {}
for e in (0.01, -0.01):
    comps = (-nu * e, -nu * e, e)
    bp = sum(b_def * c * (J @ J - 1.25 * np.eye(4))
             for c, J in zip(comps, (Jx, Jy, Jz)))
    shift = a_gap * sum(comps) - np.linalg.eigvalsh(bp).max()
    law = a_gap * (1 - 2 * nu) * e - abs(b_def) * (1 + nu) * abs(e)
    assert abs(shift - law) < 1e-12
    cubic[e] = shift / e
show("cubic model (a=-8, b=-2 eV): slope, tension", cubic[0.01], "eV")
show("cubic model: slope, compression", cubic[-0.01], "eV")
print("success")
```

Printed output:

```
Model inputs (rough regime of a bent ZnO wire)
radius R: 100 nm
surface strain: 1 %
Poisson ratio: 0.3
conduction slopes, axial: -4.5 eV
conduction slopes, transverse: -2.5 eV
valence slopes, axial: -1 eV
valence slopes, transverse: 0 eV
temperature: 80 K
diffusion constant: 1 cm2/s
lifetime: 100 ps
electron mass: 0.3 m0
hole mass: 0.6 m0
dielectric constant: 7
unstrained gap: 3.4 eV
mean pair density: 1e+16 cm^-3
Results
bend radius 1/curvature: 10 um
net conduction slope: -3 eV
net valence slope: -1 eV
net gap slope: -2 eV
electron force: 0.3 meV/nm
hole force: -0.1 meV/nm
exciton force F: 0.2 meV/nm
gap shift at stretched surface: -20 meV
kT: 6.894 meV
f = F R/kT: 2.901
surface strain giving f = 1: 0.3447 %
diffusion length L: 100 nm
drift length F L^2/kT: 290.1 nm
equilibrium <x>: 55.69 nm
steady-state <x>: 46.31 nm
equilibrium share in stretched half: 92.37 %
steady share in stretched half: 85.46 %
steady edge density ratio: 63.5
equilibrium edge density ratio: 331
mean local gap shift, steady: -9.262 meV
Neglected effects
300 K, same D and lifetime: f: 0.7736
300 K steady <x>: 14.73 nm
300 K weak-force <x>: 14.98 nm
exciton binding energy: 55.53 meV
exciton Bohr radius: 1.852 nm
ionized share at 80 K: 6.762 %
ionized share at 300 K: 93.35 %
surface loss 1e+04 cm/s: <x>: 43.14 nm
  remaining population: 76.14 %
surface loss 1e+05 cm/s: <x>: 27.92 nm
  remaining population: 30.84 %
one-sided light (100 nm depth): <x> at birth: -22.62 nm
  steady <x>: 42.13 nm
2nd valence band (40 meV, 2 eV) nearer: eq. <x>: 56.1 nm
2nd valence band (40 meV, 2 eV) farther: eq. <x>: 55.62 nm
polarization energy: -0.003783 meV
binding-gradient/force, if binding ~ gap: 1.633 %
quantum depletion width at wall: 2.196 nm
Bose degeneracy n lambda^3/4 at edge: 0.01025
cubic model (a=-8, b=-2 eV): slope, tension: -5.8 eV
cubic model: slope, compression: -0.6 eV
success
```
